\section{Premises and potentials}\label{sec:pot}

Units are SI, with $c=(\varepsilon_0\mu_0)^{-1/2}$ and $Z_0=\mu_0c=1/(\varepsilon_0c)$. A dot is a time derivative. Sections~\ref{sec:pot} to~\ref{sec:bound} treat vacuum without charges or currents:
\begin{equation}\label{eq:maxwell}
\nabla\cdot\mathbf E=\nabla\cdot\mathbf B=0,\qquad
\nabla\times\mathbf E=-\dot{\mathbf B},\qquad
\nabla\times\mathbf B=\dot{\mathbf E}/c^2 .
\end{equation}
Volume integrals run either over a periodic box, in which the fields have no uniform part, or over all space, with fields that decay fast enough for surface terms at infinity to vanish.

Two properties of the curl are needed. First, integrating $\nabla\cdot(\mathbf u\times\mathbf v)=\mathbf v\cdot\nabla\times\mathbf u-\mathbf u\cdot\nabla\times\mathbf v$ shows that the curl is symmetric:
\begin{equation}\label{eq:sym}
\int\mathbf u\cdot\nabla\times\mathbf v\,d^3r=\int\mathbf v\cdot\nabla\times\mathbf u\,d^3r .
\end{equation}
Second, on a transverse (divergence-free) Fourier component the curl acts as $i\mathbf k\times$, with nonzero eigenvalues $\pm|\mathbf k|$. Hence a transverse field has a unique transverse potential, and a transverse field with zero curl vanishes.

Both $\mathbf B$ and $\mathbf E$ are transverse. Define transverse potentials $\mathbf A$ and $\mathbf G$ by
\begin{equation}\label{eq:pot}
\mathbf B=\nabla\times\mathbf A,\qquad \mathbf E=-c\,\nabla\times\mathbf G .
\end{equation}
The curl equations in \eqref{eq:maxwell} become $\nabla\times(\mathbf E+\dot{\mathbf A})=0$ and $\nabla\times(c\mathbf B+\dot{\mathbf G})=0$. Both brackets are transverse and therefore vanish:
\begin{equation}\label{eq:motion}
\dot{\mathbf A}=-\mathbf E=c\,\nabla\times\mathbf G,\qquad
\dot{\mathbf G}=-c\mathbf B=-c\,\nabla\times\mathbf A .
\end{equation}

\section{Duality and its Noether charge}

A duality rotation through a constant angle $\theta$ is
\begin{equation}\label{eq:dual}
\mathbf A'=\mathbf A\cos\theta+\mathbf G\sin\theta,\qquad
\mathbf G'=\mathbf G\cos\theta-\mathbf A\sin\theta .
\end{equation}
By \eqref{eq:motion}, $\dot{\mathbf A}'=c\,\nabla\times\mathbf G'$ and $\dot{\mathbf G}'=-c\,\nabla\times\mathbf A'$, so solutions go into solutions. The fields turn into one another,
\begin{equation}
\mathbf E'=\mathbf E\cos\theta+c\mathbf B\sin\theta,\qquad
c\mathbf B'=c\mathbf B\cos\theta-\mathbf E\sin\theta ,
\end{equation}
and the energy density $\varepsilon_0(E^2+c^2B^2)/2$ is unchanged.

Noether's theorem requires a symmetry of the action on arbitrary paths. Take the transverse $\mathbf A$ as the coordinate, with Lagrangian
\begin{equation}
L=\frac{\varepsilon_0}{2}\int\left[\dot{\mathbf A}^2-c^2(\nabla\times\mathbf A)^2\right]d^3r .
\end{equation}
On an arbitrary path, let $c\,\nabla\times\mathbf G=\dot{\mathbf A}$ define the transverse field $\mathbf G$. The Euler--Lagrange equation $\ddot{\mathbf A}=-c^2\nabla\times\nabla\times\mathbf A$ is then equivalent to the second equation of \eqref{eq:motion}.

To first order in $\theta$ the rotation is $\delta\mathbf A=\theta\mathbf G$. Using the definition of $\mathbf G$ in both terms, and no equation of motion,
\begin{equation}
\begin{aligned}
\delta L&=\theta\varepsilon_0\int\left[\dot{\mathbf A}\cdot\dot{\mathbf G}-c^2(\nabla\times\mathbf A)\cdot(\nabla\times\mathbf G)\right]d^3r\\
&=\theta\varepsilon_0c\int\left[\dot{\mathbf G}\cdot\nabla\times\mathbf G-\dot{\mathbf A}\cdot\nabla\times\mathbf A\right]d^3r .
\end{aligned}
\end{equation}
By \eqref{eq:sym}, $\int\dot{\mathbf u}\cdot\nabla\times\mathbf u\,d^3r$ is half the time derivative of $\int\mathbf u\cdot\nabla\times\mathbf u\,d^3r$. So $\delta L$ is a total derivative:
\begin{equation}
\delta L=\theta\dot K,\qquad
K=\frac{\varepsilon_0c}{2}\int\left[\mathbf G\cdot\nabla\times\mathbf G-\mathbf A\cdot\nabla\times\mathbf A\right]d^3r .
\end{equation}
On a solution, the same variation is also the time derivative of $\varepsilon_0\int\dot{\mathbf A}\cdot\delta\mathbf A\,d^3r$. The difference $\Lambda=\varepsilon_0\int\dot{\mathbf A}\cdot\mathbf G\,d^3r-K$ is therefore conserved. With $\dot{\mathbf A}=c\,\nabla\times\mathbf G$,
\begin{equation}\label{eq:charge}
\Lambda=\frac{\varepsilon_0c}{2}\int\left[\mathbf A\cdot\nabla\times\mathbf A+\mathbf G\cdot\nabla\times\mathbf G\right]d^3r .
\end{equation}
This charge is the optical helicity. By \eqref{eq:pot} it is the integral of the helicity density
\begin{equation}\label{eq:h}
h=\frac{\varepsilon_0}{2}\left(c\,\mathbf A\cdot\mathbf B-\mathbf G\cdot\mathbf E\right).
\end{equation}
Adding a gradient to either potential leaves $\Lambda$ unchanged, since a gradient integrates to zero against a transverse field.

\section{Helicity counts photons}

Work in a periodic box of volume $V$. For each $\mathbf k\neq0$ choose real unit vectors with $\mathbf e_1\times\mathbf e_2=\mathbf k/k$. The circular modes, labelled $m=(\mathbf k,\sigma)$ with $\sigma=\pm1$, are
\begin{equation}
\mathbf f_m=\frac{\mathbf e_\sigma e^{i\mathbf k\cdot\mathbf r}}{\sqrt V},\qquad
\mathbf e_\sigma=\frac{\mathbf e_1+i\sigma\mathbf e_2}{\sqrt2}.
\end{equation}
With the time factor $e^{-i\omega t}$, $\omega=ck$, the field of a mode with $\sigma=+1$ turns from $\mathbf e_1$ towards $\mathbf e_2$. The modes are orthonormal. Since $i\mathbf k\times\mathbf e_\sigma=\sigma k\,\mathbf e_\sigma$, both $\mathbf f_m$ and $\mathbf f_m^*$ are eigenfields of the curl with eigenvalue $\sigma k$.

Canonical quantisation gives
\begin{equation}
\mathbf A=\sum_mN_m\left(a_m\mathbf f_m+a_m^\dagger\mathbf f_m^*\right),\qquad
N_m=\sqrt{\frac{\hbar}{2\varepsilon_0\omega}},
\end{equation}
with $[a_m,a_{m'}^\dagger]=\delta_{mm'}$ and $\dot a_m=-i\omega a_m$. Solving $c\,\nabla\times\mathbf G=\dot{\mathbf A}$ mode by mode multiplies the coefficient of $\mathbf f_m$ by $-i\omega/(c\sigma k)=-i\sigma$:
\begin{equation}\label{eq:G}
\mathbf G=\sum_mN_m\left(-i\sigma a_m\mathbf f_m+i\sigma a_m^\dagger\mathbf f_m^*\right).
\end{equation}

Insert both expansions in \eqref{eq:charge}. A term $a_ma_{m'}$ carries the factor $(1-\sigma\sigma')\int\mathbf f_m\cdot\mathbf f_{m'}\,d^3r$. For $\sigma=\sigma'$ the bracket vanishes. For $\sigma\neq\sigma'$ the integral vanishes, because by \eqref{eq:sym} eigenfields with different eigenvalues are orthogonal. The terms $a_m^\dagger a_{m'}^\dagger$ drop out in the same way. The mixed terms carry $1+\sigma\sigma'$, and orthonormality sets $m'=m$. With $n_m=a_m^\dagger a_m$,
\begin{equation}
\Lambda=\frac{\varepsilon_0c}{2}\sum_m2N_m^2\,\sigma k\left(a_m^\dagger a_m+a_ma_m^\dagger\right)
=\hbar\sum_m\sigma\left(n_m+\tfrac12\right).
\end{equation}
Summing first over $\sigma$ at each $\mathbf k$ cancels the zero-point terms:
\begin{equation}\label{eq:count}
\boxed{\Lambda=\hbar\sum_{\mathbf k}\left(n_{\mathbf k+}-n_{\mathbf k-}\right)}
\end{equation}
Each photon carries helicity $\sigma\hbar$.

From \eqref{eq:count}, $[\Lambda,a_m]=-\hbar\sigma a_m$, and so
\begin{equation}
e^{i\theta\Lambda/\hbar}\,a_m\,e^{-i\theta\Lambda/\hbar}=(\cos\theta-i\sigma\sin\theta)\,a_m .
\end{equation}
By \eqref{eq:G} this is the rotation \eqref{eq:dual}. Thus $\Lambda$ generates duality, which shifts the phases of the two helicities in opposite directions.

\section{Monochromatic fields and the bound}\label{sec:bound}

In a source-free region of vacuum let $\mathbf E=\mathrm{Re}(\tilde{\mathbf E}e^{-i\omega t})$ with $\omega>0$, and likewise for the other fields. With $k=\omega/c$,
\begin{equation}\label{eq:curl}
\nabla\times\tilde{\mathbf E}=ik\,c\tilde{\mathbf B},\qquad
\nabla\times c\tilde{\mathbf B}=-ik\,\tilde{\mathbf E}.
\end{equation}
The density $h$ depends on the choice of potentials. We take those that oscillate at $\omega$ and obey \eqref{eq:motion}:
\begin{equation}
\tilde{\mathbf A}=\frac{\tilde{\mathbf E}}{i\omega},\qquad
\tilde{\mathbf G}=\frac{c\tilde{\mathbf B}}{i\omega}.
\end{equation}
By \eqref{eq:curl} they are divergence-free and satisfy \eqref{eq:pot}.

From here on all densities are cycle averages, formed with $\overline{uv}=\tfrac12\mathrm{Re}(\tilde u^*\tilde v)$. The electric, magnetic and total energy densities are
\begin{equation}
w_e=\frac{\varepsilon_0}{4}|\tilde{\mathbf E}|^2,\qquad
w_m=\frac{\varepsilon_0}{4}|c\tilde{\mathbf B}|^2,\qquad w=w_e+w_m .
\end{equation}
Equation \eqref{eq:h} gives
\begin{equation}\label{eq:hmono}
h=\frac{\varepsilon_0c}{4\omega}\,\mathrm{Re}\left(i\tilde{\mathbf E}^*\cdot\tilde{\mathbf B}-i\tilde{\mathbf B}^*\cdot\tilde{\mathbf E}\right)
=-\frac{\varepsilon_0c}{2\omega}\,\mathrm{Im}\left(\tilde{\mathbf E}^*\cdot\tilde{\mathbf B}\right).
\end{equation}

The chirality density is defined by
\begin{equation}
C=\frac{\varepsilon_0}{2}\,\overline{\mathbf E\cdot\nabla\times\mathbf E}+\frac{1}{2\mu_0}\,\overline{\mathbf B\cdot\nabla\times\mathbf B}.
\end{equation}
Replacing the curls by \eqref{eq:curl} produces the same combination of fields as in \eqref{eq:hmono}:
\begin{equation}\label{eq:C}
C=\frac{\varepsilon_0\omega}{4}\,\mathrm{Re}\left(i\tilde{\mathbf E}^*\cdot\tilde{\mathbf B}-i\tilde{\mathbf B}^*\cdot\tilde{\mathbf E}\right),
\qquad\text{so}\qquad
\boxed{C=\frac{\omega^2}{c}\,h}
\end{equation}

To bound $h$, split the field as $\tilde{\mathbf E}=\mathbf F_++\mathbf F_-$, with
\begin{equation}\label{eq:F}
\mathbf F_\pm=\tfrac12\left(\tilde{\mathbf E}\pm ic\tilde{\mathbf B}\right),\qquad
\nabla\times\mathbf F_\pm=\pm k\,\mathbf F_\pm .
\end{equation}
The second equation follows from \eqref{eq:curl} and identifies $\mathbf F_\pm$ as the parts of helicity $\pm$. Their squared moduli are
\begin{equation}
|\mathbf F_\pm|^2=\tfrac14\left[|\tilde{\mathbf E}|^2+|c\tilde{\mathbf B}|^2\mp2c\,\mathrm{Im}\left(\tilde{\mathbf E}^*\cdot\tilde{\mathbf B}\right)\right].
\end{equation}
Their sum and difference give
\begin{equation}\label{eq:split}
w=\frac{\varepsilon_0}{2}\left(|\mathbf F_+|^2+|\mathbf F_-|^2\right),\qquad
\omega h=\frac{\varepsilon_0}{2}\left(|\mathbf F_+|^2-|\mathbf F_-|^2\right).
\end{equation}
The difference of two non-negative numbers cannot exceed their sum in magnitude. At every point of a monochromatic vacuum field, therefore,
\begin{equation}\label{eq:bound}
\boxed{|h|\le\frac{w}{\omega},\qquad |C|\le\frac{\omega}{c}\,w}
\end{equation}
Equality holds at a point if and only if $\mathbf F_+$ or $\mathbf F_-$ vanishes there. A single circular plane wave has $c\tilde{\mathbf B}=-i\sigma\tilde{\mathbf E}$ and reaches the bound everywhere, with $w=2w_e$ and $C=2\sigma kw_e$.

Where $w_e>0$, define the enhancement $\eta$ as the ratio $C/w_e$ divided by its value $2k$ for a single wave of positive helicity. The Cauchy--Schwarz inequality applied to \eqref{eq:hmono} gives $\omega|h|\le2\sqrt{w_ew_m}$, so
\begin{equation}\label{eq:eta}
\eta=\frac{C}{2kw_e}=\frac{\omega h}{2w_e},\qquad
|\eta|\le\sqrt{\frac{w_m}{w_e}} .
\end{equation}
An enhancement $|\eta|>1$ thus requires the magnetic energy density to exceed the electric one.

\section{Piecewise homogeneous media}

Let space consist of finitely many regions at rest, with smooth interfaces and without free charges or currents. In each region $\mathbf D=\varepsilon\mathbf E$ and $\mathbf B=\mu\mathbf H$, with real, positive, frequency-independent scalars $\varepsilon$ and $\mu$, and the impedance is $Z=\sqrt{\mu/\varepsilon}$. Any surrounding vacuum counts as one of the regions. Maxwell's equations read
\begin{equation}\label{eq:media}
\nabla\cdot\mathbf D=\nabla\cdot\mathbf B=0,\qquad
\nabla\times\mathbf E=-\dot{\mathbf B},\qquad
\nabla\times\mathbf H=\dot{\mathbf D}.
\end{equation}
Across an interface the normal parts of $\mathbf D$ and $\mathbf B$ and the tangential parts of $\mathbf E$ and $\mathbf H$ are continuous.

Now $\mathbf B$ and $\mathbf D$ are the transverse fields. Write $\mathbf B=\nabla\times\mathbf A$ and $\mathbf D=-\nabla\times\mathbf P$ with transverse, continuous potentials. For a constant reference impedance $Z_r>0$ define
\begin{equation}
\Lambda_r=\frac12\int\left(\frac{\mathbf A\cdot\mathbf B}{Z_r}-Z_r\,\mathbf P\cdot\mathbf D\right)d^3r .
\end{equation}
In vacuum $\mathbf P=\mathbf G/Z_0$, and the choice $Z_r=Z_0$ returns \eqref{eq:charge}. In a single homogeneous medium the choice $Z_r=Z$ gives its helicity, and the preceding sections carry over with $\varepsilon_0\to\varepsilon$ and $\mu_0\to\mu$.

Equation \eqref{eq:sym} holds across interfaces for fields with continuous tangential parts, because the surface terms from the two sides cancel. Using it twice, together with \eqref{eq:media},
\begin{equation}
\begin{aligned}
\frac{d}{dt}\int\mathbf A\cdot\mathbf B\,d^3r&=2\int\mathbf A\cdot\dot{\mathbf B}\,d^3r=-2\int\mathbf E\cdot\mathbf B\,d^3r,\\
\frac{d}{dt}\int\mathbf P\cdot\mathbf D\,d^3r&=2\int\mathbf P\cdot\dot{\mathbf D}\,d^3r=-2\int\mathbf H\cdot\mathbf D\,d^3r .
\end{aligned}
\end{equation}
The constitutive relations, with $\mu=\varepsilon Z^2$, then give
\begin{equation}\label{eq:rate}
\dot\Lambda_r=\frac{1}{Z_r}\int\varepsilon\left(Z_r^2-Z^2\right)\mathbf E\cdot\mathbf H\,d^3r .
\end{equation}

\emph{Sufficiency.} If $Z$ is the same in all regions, the choice $Z_r=Z$ makes \eqref{eq:rate} vanish for every field. The product $\varepsilon\mu$ may still jump at the interfaces.

\emph{Necessity.} If two regions differ in $Z$, then for any $Z_r$ at least one of them has $Z\neq Z_r$. Take initial data $\mathbf E=Z\mathbf H=\mathbf u$, where $\mathbf u$ is a nonzero transverse field that vanishes outside a ball inside that region. These data satisfy the divergence and interface conditions. The rate \eqref{eq:rate} is a nonzero multiple of $\int u^2\,d^3r$, so $\Lambda_r$ is not conserved.

Hence, within the stated premises, \emph{the helicity is conserved for all fields if and only if $\varepsilon/\mu$ is the same everywhere.}

\section{Helicity mixing at an interface}

For monochromatic fields, define in each region $\mathbf F_\pm=\tfrac12(\tilde{\mathbf E}\pm iZ\tilde{\mathbf H})$ with the local impedance; in vacuum this is \eqref{eq:F}. By \eqref{eq:media}, $\nabla\times\mathbf F_\pm=\pm\omega\sqrt{\varepsilon\mu}\,\mathbf F_\pm$, so the two helicities are uncoupled inside a region.

At an interface between regions 1 and 2, the tangential parts of $\tilde{\mathbf E}=\mathbf F_++\mathbf F_-$ and $i\tilde{\mathbf H}=(\mathbf F_+-\mathbf F_-)/Z$ are continuous. With $\zeta=Z_2/Z_1$, the tangential parts of $\mathbf F_\pm$ therefore obey
\begin{equation}\label{eq:match}
\mathbf F_\pm^{(2)}=\tfrac12(1+\zeta)\,\mathbf F_\pm^{(1)}+\tfrac12(1-\zeta)\,\mathbf F_\mp^{(1)} .
\end{equation}
The coupling between the helicities is proportional to the impedance step.

Let a wave of positive helicity fall normally on a plane interface from region 1. By \eqref{eq:match} the reflected and transmitted waves keep its polarisation vector. The transmitted wave also keeps its direction, so $\mathbf F_-^{(2)}=0$. The reflected wave reverses its direction and hence its helicity, so $\mathbf F_-^{(1)}=r\,\mathbf F_+^{(1)}$ at the interface. The two equations \eqref{eq:match} give the reflection and transmission amplitudes
\begin{equation}\label{eq:r}
r=\frac{\zeta-1}{\zeta+1},\qquad \tau=\frac{2\zeta}{\zeta+1}.
\end{equation}
The transmitted fraction of the energy flux is $\tau^2/\zeta=1-r^2$. Each circular wave carries helicity $\sigma/\omega$ per unit energy. The outgoing helicity is thus $(1-r^2)-r^2=1-2r^2$ times the incoming one, and the two agree if and only if $Z_1=Z_2$.

\section{Circular beams in front of a metal mirror}

Let vacuum fill $z<0$ and an absorbing metal fill $z>0$. The metal has $\mu=\mu_0$ and $\varepsilon=\varepsilon_0n^2$ at the frequency $\omega$, with $\mathrm{Re}\,n>0$ and $\mathrm{Im}\,n>0$. Equations \eqref{eq:match} and \eqref{eq:r} rest on the curl equations at one frequency and on tangential continuity, so they hold for the complex ratio $\zeta=1/n$:
\begin{equation}\label{eq:rho}
r=\frac{1-n}{1+n}=-\rho\,e^{i\delta},\qquad
\rho=|r|,\qquad
\tan\delta=\frac{2\,\mathrm{Im}\,n}{|n|^2-1}.
\end{equation}
The signs of $\mathrm{Re}\,n$ and $\mathrm{Im}\,n$ imply $\rho<1$ and $0<\delta<\pi$.

Send in a plane wave along $+z$ with amplitude $E_0$ and polarisation $\mathbf e_+=(\hat{\mathbf x}+i\hat{\mathbf y})/\sqrt2$. Its energy density is $w_0=\varepsilon_0|E_0|^2/2$ and its intensity is $S_0=cw_0$. In front of the mirror, \eqref{eq:curl} and $\hat{\mathbf z}\times\mathbf e_+=-i\mathbf e_+$ give
\begin{equation}
\tilde{\mathbf E}=E_0\mathbf e_+\left(e^{ikz}+re^{-ikz}\right),\qquad
c\tilde{\mathbf B}=-iE_0\mathbf e_+\left(e^{ikz}-re^{-ikz}\right).
\end{equation}
Thus $\mathbf F_+=E_0\mathbf e_+e^{ikz}$ is the incident beam and $\mathbf F_-=rE_0\mathbf e_+e^{-ikz}$ the reflected one. By \eqref{eq:split} and \eqref{eq:C}, the total energy, helicity and chirality densities are uniform:
\begin{equation}\label{eq:uniform}
w=w_0(1+\rho^2),\qquad \omega h=w_0(1-\rho^2),\qquad C=kw_0(1-\rho^2).
\end{equation}
The electric and magnetic parts of the energy oscillate in antiphase, with the upper sign for $w_e$:
\begin{equation}
w_{e,m}=\frac{w_0}{2}\left[1+\rho^2\mp2\rho\cos(2kz-\delta)\right].
\end{equation}
The enhancement \eqref{eq:eta} is therefore
\begin{equation}\label{eq:profile}
\eta(z)=\frac{1-\rho^2}{(1-\rho)^2+4\rho\sin^2(kz-\delta/2)} .
\end{equation}

The nodes are the minima of $w_e$, where the sine vanishes. With $\lambda=2\pi/k$, their distances from the mirror and the enhancement there are
\begin{equation}\label{eq:node}
d_j=\frac{\lambda}{2}\left(j-\frac{\delta}{2\pi}\right),\quad j=1,2,\dots,\qquad
\eta_{\max}=\frac{1+\rho}{1-\rho}.
\end{equation}
At a node $w_m/w_e=(1+\rho)^2/(1-\rho)^2$, so the inequality in \eqref{eq:eta} is saturated. Midway between nodes, at the antinodes, $\eta=1/\eta_{\max}$.

The enhancement falls to half its peak where the two terms in the denominator of \eqref{eq:profile} are equal. For $1-\rho\le2\sqrt\rho$ the full width at half maximum is
\begin{equation}\label{eq:width}
\Delta z=\frac{\lambda}{\pi}\arcsin\frac{1-\rho}{2\sqrt\rho}.
\end{equation}
The profile \eqref{eq:profile} is the Poisson kernel $1+2\sum_{l\ge1}\rho^l\cos[l(2kz-\delta)]$, so its mean over one period $\lambda/2$ is $1$ for every $\rho<1$.

\paragraph{Numerical illustration.}
In place of an aluminium mirror take a model metal with the Drude permittivity
\begin{equation}
n^2=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)},
\end{equation}
with assumed parameters $\hbar\omega_p=15$~eV and $\hbar\gamma=0.6$~eV. The results below belong to this model. The incident beam has wavelength 500~nm, hence photon energy 2.48~eV, and intensity 1~W/cm$^2$.

The index is $n=0.716+5.84\,i$. Equation \eqref{eq:rho} gives $\rho=0.9605$ and $\delta=0.334$~rad, and the reflectance is $\rho^2=0.923$. The incident beam alone has the chirality density $kw_0=419$~J/m$^4$. With the reflected beam, \eqref{eq:uniform} gives $C=32.4$~J/m$^4$ at every $z<0$.

By \eqref{eq:node} and \eqref{eq:width}, the first node lies 237~nm from the mirror, and the peak of $\eta$ around it is 3.21~nm wide. The table lists each quantity relative to its value in the incident beam alone.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Node & Antinode\\
\hline
Electric energy density, $2w_e/w_0$ & 0.00156 & 3.84\\
Magnetic energy density, $2w_m/w_0$ & 3.84 & 0.00156\\
Chirality density, $C/(kw_0)$ & 0.0774 & 0.0774\\
Enhancement, $\eta$ & 49.7 & 0.0201\\
\hline
\end{tabular}
\end{center}

At a node the ratio $C/w_e$ is 49.7 times that of a single circular wave. The reflected beam lowers $C$ by a factor of 12.9, but it lowers $w_e$ there by the larger factor 642. Measured against the total energy density, the helicity density is $\omega h/w=(1-\rho^2)/(1+\rho^2)=0.0403$ everywhere in front of the mirror, below the limit of $1$ set by \eqref{eq:bound}.